# Composition, relaxation and bowing error of a SiGe film on silicon: test program

```python
"""
Composition x and relaxation R of a Si(1-x)Ge(x) film on Si(001) from its
in-plane (a_par) and out-of-plane (a_perp) lattice constants.
Result under test: a0(x) = (a_perp + D a_par)/(1 + D), D = 2 C12/C11,
with a0(x) = a_Si + delta x - b x (1-x);  R = (a_par - a_Si)/(a0 - a_Si);
neglect of the bowing b shifts x by about -b x (1-x)/delta.
Lengths in nm, stiffness in GPa, temperature in K.
Material parameters are rough typical values near room temperature; the
expansion coefficients for the cooling by 600 K are means over that range.
"""
import numpy as np
from scipy.optimize import brentq, fsolve

A_SI, A_GE, BOW = 0.5431, 0.5658, 0.0027
DELTA = A_GE - A_SI
C_SI = np.array([165.8, 63.9, 79.6])    # C11, C12, C44
C_GE = np.array([128.5, 48.3, 67.1])


def stiffness(x):
    return (1 - x) * C_SI + x * C_GE


def a_free(x, b=BOW):
    return A_SI + DELTA * x - b * x * (1 - x)


def d_ratio(x):
    c11, c12, _ = stiffness(x)
    return 2 * c12 / c11


def d_slope(x):
    c11, c12, _ = stiffness(x)
    s11, s12, _ = C_GE - C_SI
    return 2 * (s12 * c11 - c12 * s11) / c11**2


def a_from_pair(a_par, a_perp, d):
    return (a_perp + d * a_par) / (1 + d)


def pair_slope(a_par, a_perp, x):
    """Derivative with respect to x of the strain-free constant of the pair."""
    return d_slope(x) * (a_par - a_perp) / (1 + d_ratio(x))**2


def recover(a_par, a_perp, b=BOW, d_scale=1.0, rounds=14):
    """Derived formulas: closed quadratic root, iterated for D(x)."""
    x, history = 0.0, []
    for _ in range(rounds):
        rise = a_from_pair(a_par, a_perp, d_scale * d_ratio(x)) - A_SI
        lin = DELTA - b
        x = 2 * rise / (lin + np.sqrt(lin**2 + 4 * b * rise))
        history.append(x)
    return x, (a_par - A_SI) / (a_free(x, b) - A_SI), history


# Independent road: minimize the full anisotropic elastic energy.
def stiffness_tensor(x):
    c11, c12, c44 = stiffness(x)
    eye = np.eye(3)
    t = c12 * np.einsum('ij,kl->ijkl', eye, eye)
    t += c44 * (np.einsum('ik,jl->ijkl', eye, eye)
                + np.einsum('il,jk->ijkl', eye, eye))
    for i in range(3):
        t[i, i, i, i] += c11 - c12 - 2 * c44
    return t


def relaxed_normal_strain(x, exx, eyy, exy=0.0):
    tensor = stiffness_tensor(x)

    def energy(v):
        e = np.array([[exx, exy, v[1]], [exy, eyy, v[2]],
                      [v[1], v[2], v[0]]])
        return 0.5 * np.einsum('ij,ijkl,kl', e, tensor, e)

    h = 0.01                       # differences are exact for a quadratic
    step = h * np.eye(3)
    e0 = energy(np.zeros(3))
    plus = [energy(s) for s in step]
    grad = np.array([(plus[i] - energy(-step[i])) / (2 * h)
                     for i in range(3)])
    hess = np.array([[(energy(step[i] + step[j]) - plus[i] - plus[j] + e0)
                      / h**2 for j in range(3)] for i in range(3)])
    v = -np.linalg.solve(hess, grad)
    assert abs(v[1]) < 1e-11 and abs(v[2]) < 1e-11
    return v[0]


def synthetic_film(x, relax):
    a0 = a_free(x)
    a_par = A_SI + relax * (a0 - A_SI)
    e = (a_par - a0) / a0
    return a_par, a0 * (1 + relaxed_normal_strain(x, e, e))


def cubic_roots(a_par, a_perp, b):
    """Real roots in [0,1] of zero normal stress written as a polynomial."""
    c11 = np.poly1d([C_GE[0] - C_SI[0], C_SI[0]])
    c12 = np.poly1d([C_GE[1] - C_SI[1], C_SI[1]])
    a0 = np.poly1d([b, DELTA - b, A_SI])
    # Constant polynomials: a numpy scalar minus a poly1d acts on every
    # coefficient, not on the constant term alone.
    normal_gap = np.poly1d([a_perp]) - a0
    plane_gap = np.poly1d([a_par]) - a0
    r = (c11 * normal_gap + 2 * c12 * plane_gap).roots
    r = r[np.abs(r.imag) < 1e-9].real
    return r[(r >= 0) & (r <= 1)]


# Normal strain depends only on the in-plane trace, also with shear.
e_test = relaxed_normal_strain(0.4, -0.006, -0.002, 0.001)
assert abs(e_test + d_ratio(0.4) * (-0.004)) < 1e-11

# Recovery, uniqueness and bowing error over the whole range.
worst_x = worst_r = worst_lead = worst_r_shift = 0.0
for x_true in np.linspace(0.1, 0.9, 9):
    for r_true in (0.0, 0.25, 0.5, 0.75, 1.0):
        p, q = synthetic_film(x_true, r_true)
        x_f, r_f, _ = recover(p, q)
        worst_x = max(worst_x, abs(x_f - x_true))
        worst_r = max(worst_r, abs(r_f - r_true))
        roots = cubic_roots(p, q, BOW)
        assert len(roots) == 1
        assert abs(roots[0] - x_true) < 1e-8
        linear_roots = cubic_roots(p, q, 0.0)
        assert len(linear_roots) == 1
        x_lin = linear_roots[0]
        shift = x_lin - x_true
        lead = -BOW * x_true * (1 - x_true) / DELTA
        full = lead * DELTA / (DELTA - pair_slope(p, q, x_true))
        assert abs(shift - full) < 1e-5
        worst_lead = max(worst_lead, abs(shift / lead - 1))
        r_shift = (p - A_SI) / (DELTA * x_lin) - r_true
        r_pred = (r_true * (1 - r_true) * d_slope(x_true)
                  / (1 + d_ratio(x_true)) * shift)
        assert abs(r_shift - r_pred) < 0.03 * abs(r_pred) + 1e-10
        worst_r_shift = max(worst_r_shift, abs(r_shift))
        r_known = (p - A_SI) / (DELTA * x_true)
        assert abs(r_known - r_true
                   * (1 - BOW * (1 - x_true) / DELTA)) < 1e-10
assert worst_x < 1e-9 and worst_r < 1e-8
assert worst_lead < 0.02

# Largest bowing error among fully relaxed films, found by a scan.
scan = np.linspace(0.01, 0.99, 99)
errors = []
for s in scan:
    p, q = synthetic_film(s, 1.0)
    errors.append(cubic_roots(p, q, 0.0)[0] - s)
i_max = int(np.argmin(errors))
assert abs(scan[i_max] - 0.5) < 1e-9
assert abs(errors[i_max] + BOW / (4 * DELTA)) < 1e-8

# Worked example.
a_par, a_perp = 0.5468, 0.5513
x, relax, hist = recover(a_par, a_perp)
a0, d = a_free(x), d_ratio(x)
misfit_length = a0 - A_SI
e_par, e_perp = a_par / a0 - 1, a_perp / a0 - 1


def mismatch(v):
    p, q = synthetic_film(v[0], v[1])
    return [(p - a_par) * 1e3, (q - a_perp) * 1e3]


x_energy, r_energy = fsolve(mismatch, [0.5, 0.5], xtol=1e-12)
assert abs(x_energy - x) < 1e-8 and abs(r_energy - relax) < 1e-7

slope_a0 = DELTA - BOW * (1 - 2 * x)
slope_pair = pair_slope(a_par, a_perp, x)
contraction = slope_pair / slope_a0
seen = (hist[2] - hist[1]) / (hist[1] - hist[0])
assert abs(seen / contraction - 1) < 0.01   # all three lie near the root

x_lin, r_lin, _ = recover(a_par, a_perp, b=0.0)
assert abs(x_lin - cubic_roots(a_par, a_perp, 0.0)[0]) < 1e-9
lead = -BOW * x * (1 - x) / DELTA
r_known = (a_par - A_SI) / (DELTA * x)

# Sensitivities: formulas against central differences.
dx_perp = 1 / ((1 + d) * (slope_a0 - slope_pair))
dx_par = d * dx_perp
dr_perp = -relax * slope_a0 * dx_perp / misfit_length
dr_par = (1 - relax * slope_a0 * dx_par) / misfit_length
h = 1e-6
up, dn = recover(a_par, a_perp + h), recover(a_par, a_perp - h)
assert abs((up[0] - dn[0]) / (2 * h) / dx_perp - 1) < 1e-4
assert abs((up[1] - dn[1]) / (2 * h) / dr_perp - 1) < 1e-4
up, dn = recover(a_par + h, a_perp), recover(a_par - h, a_perp)
assert abs((up[0] - dn[0]) / (2 * h) / dx_par - 1) < 1e-4
assert abs((up[1] - dn[1]) / (2 * h) / dr_par - 1) < 1e-4
sigma = 2e-5
sigma_x = sigma * np.hypot(dx_perp, dx_par)
sigma_r = sigma * np.hypot(dr_perp, dr_par)

# Neglected effects, sized with rough typical parameters.
C111, C112, C123 = -825.0, -451.0, -64.0    # silicon, GPa


def normal_stress_third_order(y):
    c11, c12, _ = stiffness(y)
    n1 = ((a_par / a_free(y))**2 - 1) / 2
    n3 = ((a_perp / a_free(y))**2 - 1) / 2
    return (c11 * n3 + 2 * c12 * n1 + C111 * n3**2 / 2
            + C112 * (n1**2 + 2 * n1 * n3) + C123 * n1**2)


shift_third = brentq(normal_stress_third_order, 0.0, 1.0, xtol=1e-14) - x
shift_bow = recover(a_par, a_perp, b=1.1 * BOW)[0] - x
shift_d = recover(a_par, a_perp, d_scale=1.05)[0] - x
azimuth = 1e-4
shift_azimuth = recover(a_par + azimuth, a_perp)[0] - x
alpha_room = (1 - x) * 2.6e-6 + x * 5.9e-6
warm = 1 + alpha_room * 10.0
shift_warm = recover(a_par * warm, a_perp * warm)[0] - x
boron, boron_coeff = 1e19, -5e-24           # cm^-3, cm^3
shrink = 1 + boron * boron_coeff
shift_boron = recover(a_par * shrink, a_perp * shrink)[0] - x
cooling, alpha_gap = 600.0, x * (7.0e-6 - 3.8e-6)
r_thermal = a0 * alpha_gap * cooling / misfit_length
film_nm, wafer_nm = 200.0, 500e3
sub_strain = 4 * film_nm / wafer_nm * abs(e_par)
r_substrate = -(1 - relax) * A_SI * sub_strain / misfit_length
for other in (sigma_x, shift_third, shift_bow, shift_d, shift_azimuth,
              shift_warm, shift_boron):
    assert abs(other) < abs(x_lin - x)

print(f"a_Si, a_Ge, bowing b (nm): {A_SI:.4f} {A_GE:.4f} {BOW:.4f}")
print(f"delta = a_Ge - a_Si (nm): {DELTA:.4f}")
print("Si C11, C12, C44 (GPa):", *C_SI)
print("Ge C11, C12, C44 (GPa):", *C_GE)
print(f"D of Si, D of Ge: {d_ratio(0):.4f} {d_ratio(1):.4f}")
print(f"input a_par, a_perp (nm): {a_par:.4f} {a_perp:.4f}")
print(f"pair constant A with D of Si (nm): "
      f"{a_from_pair(a_par, a_perp, d_ratio(0)):.6f}")
print("x after rounds 1, 2, 3:", *[f"{v:.7f}" for v in hist[:3]])
print(f"error factor per round A'/a0': {contraction:.2e}")
print(f"slopes a0', A' at the root (nm): {slope_a0:.5f} {slope_pair:.2e}")
print(f"D at the root: {d:.5f}; dD/dx: {d_slope(x):.5f}")
print(f"strain-free a0 (nm): {a0:.6f}")
print(f"composition x: {x:.5f}")
print(f"relaxation R: {relax:.5f}")
print(f"x, R from energy minimization: {x_energy:.5f} {r_energy:.5f}")
print(f"strains e_par, e_perp (percent): {100*e_par:.4f} {100*e_perp:.4f}")
print(f"x without bowing: {x_lin:.5f}")
print(f"bowing error in x, full: {x_lin - x:.5f}")
print(f"bowing error in x, -b x(1-x)/delta: {lead:.5f}")
print(f"relative bowing error in x (percent): {100*(x_lin/x - 1):.2f}")
print(f"change of R without bowing: {r_lin - relax:.2e}")
print(f"R from known x and linear law: {r_known:.5f}")
print(f"largest bowing error, relaxed films, at x: {errors[i_max]:.5f} {scan[i_max]:.2f}")
print(f"grid: worst misfit of recovered x, R: {worst_x:.0e} {worst_r:.0e}")
print(f"grid: worst relative fault of leading error: {worst_lead:.4f}")
print(f"grid: largest change of R without bowing: {worst_r_shift:.1e}")
print(f"dx/da_perp, dx/da_par (1/nm): {dx_perp:.2f} {dx_par:.2f}")
print(f"dR/da_perp, dR/da_par (1/nm): {dr_perp:.2f} {dr_par:.2f}")
print(f"reading error of each constant (nm): {sigma:.0e}")
print(f"resulting error of x, R: {sigma_x:.5f} {sigma_r:.5f}")
print(f"x shift, b larger by 10 percent: {shift_bow:.5f}")
print(f"x shift, D larger by 5 percent: {shift_d:.5f}")
print(f"x shift, third-order elasticity: {shift_third:.6f}")
print(f"x shift, one azimuth {azimuth:.0e} nm above mean: "
      f"{shift_azimuth:.5f}")
print(f"x shift, film 10 K warmer than reference: {shift_warm:.5f}")
print(f"x shift, boron {boron:.0e} cm^-3: {shift_boron:.5f}")
print(f"R excess, full relaxation then cooling by {cooling:.0f} K: "
      f"{r_thermal:.4f}")
print(f"R shift, strained substrate ({film_nm:.0f} nm film, "
      f"{wafer_nm/1e3:.0f} um wafer): {r_substrate:.1e}")
print("all assertions hold")
```

It prints:

```
a_Si, a_Ge, bowing b (nm): 0.5431 0.5658 0.0027
delta = a_Ge - a_Si (nm): 0.0227
Si C11, C12, C44 (GPa): 165.8 63.9 79.6
Ge C11, C12, C44 (GPa): 128.5 48.3 67.1
D of Si, D of Ge: 0.7708 0.7518
input a_par, a_perp (nm): 0.5468 0.5513
pair constant A with D of Si (nm): 0.549341
x after rounds 1, 2, 3: 0.2999173 0.3002335 0.3002338
error factor per round A'/a0': 1.13e-03
slopes a0', A' at the root (nm): 0.02162 2.45e-05
D at the root: 0.76605; dD/dx: -0.01699
strain-free a0 (nm): 0.549348
composition x: 0.30023
relaxation R: 0.59218
x, R from energy minimization: 0.30023 0.59218
strains e_par, e_perp (percent): -0.4638 0.3553
x without bowing: 0.27522
bowing error in x, full: -0.02502
bowing error in x, -b x(1-x)/delta: -0.02499
relative bowing error in x (percent): -8.33
change of R without bowing: 5.78e-05
R from known x and linear law: 0.54290
largest bowing error, relaxed films, at x: -0.02974 0.50
grid: worst misfit of recovered x, R: 5e-15 3e-14
grid: worst relative fault of leading error: 0.0119
grid: largest change of R without bowing: 8.0e-05
dx/da_perp, dx/da_par (1/nm): 26.22 20.08
dR/da_perp, dR/da_par (1/nm): -53.73 118.89
reading error of each constant (nm): 2e-05
resulting error of x, R: 0.00066 0.00261
x shift, b larger by 10 percent: 0.00264
x shift, D larger by 5 percent: -0.00251
x shift, third-order elasticity: 0.000079
x shift, one azimuth 1e-04 nm above mean: 0.00201
x shift, film 10 K warmer than reference: 0.00091
x shift, boron 1e+19 cm^-3: -0.00127
R excess, full relaxation then cooling by 600 K: 0.0507
R shift, strained substrate (200 nm film, 500 um wafer): -2.6e-04
all assertions hold
```
